# Why an iron-pnictide layer has a one-iron zone, and when it fails, part 2

When can the $10\times10$ matrix $H_{10}$ of iron $d$ orbitals in an iron-pnictide layer be replaced by $5\times5$ blocks? Lengths are in Fe–Fe spacings $a$, energies in eV.

Iron sits at $\mathbf R=(m,n)$, $z=0$, with $s(\mathbf R)=m+n$ even on A and odd on B. Pnictogens sit at $(m+\tfrac12,n+\tfrac12,\zeta h)$, $\zeta=(-1)^{m+n}$. The reflection $\sigma_z$ multiplies orbital $\alpha$ by $\eta_\alpha=-1$ for $xz,yz$ and $+1$ otherwise; $\eta=\mathrm{diag}(\eta_\alpha)$.

$\{R|\boldsymbol\tau\}$ sends $\mathbf r$ to $R\mathbf r+\boldsymbol\tau$. The translation $T_{\boldsymbol\tau}$ has eigenvalue $e^{-i\mathbf k\cdot\boldsymbol\tau}$, and $\mathbf Q=(\pi,\pi)$ is a reciprocal vector. Without spin, the glides $G_x=\{\sigma_z|(1,0)\}$, $G_y=\{\sigma_z|(0,1)\}$ obey $G_xG_y=T_{(1,1)}$ and have eigenvalues $e^{-i\tilde k_x}$, $e^{-i\tilde k_y}$ on
$$\psi_\alpha(\mathbf R)=\eta_\alpha^{s(\mathbf R)}e^{i\tilde{\mathbf k}\cdot\mathbf R}u_\alpha .$$

The hopping from $\alpha$ at $\mathbf R$ to $\beta$ at $\mathbf R+\mathbf d$ is
$$t_{\alpha\beta}(\mathbf R,\mathbf d)=(\eta_\alpha\eta_\beta)^{s(\mathbf R)}\,t^A_{\alpha\beta}(\mathbf d).$$
Hence $H_5u=Eu$, with band eigenvectors $u_n$, and
$$H_5(\tilde{\mathbf k})_{\alpha\beta}=\sum_{\mathbf d}t^A_{\alpha\beta}(\mathbf d)\,\eta_\beta^{s(\mathbf d)}e^{i\tilde{\mathbf k}\cdot\mathbf d}.$$
$$U^TH_{10}(\mathbf k)U=H_5(\mathbf k)\oplus H_5(\mathbf k+\mathbf Q),\qquad U=\frac1{\sqrt2}\begin{pmatrix}1&1\\ \eta&-\eta\end{pmatrix}.$$

The mirror $M:(x,y,z)\to(-y,-x,z)$ gives $MG_xM^{-1}=G_y^{-1}$. Without spin-orbit coupling it exchanges the blocks on the edge $k_x+k_y=\pi$, so every band there is doubly degenerate, fourfold with spin.

The model has direct $d$–$d$ hopping $H_{dd}$ between neighbouring irons and $p$–$d$ matrices $V_j$ from pnictogen $j$ to its four irons:
$$H=H_{dd}+\frac1\Delta\sum_j V_j^\dagger V_j ,$$
with $\Delta=E_0-\varepsilon_p$, $E_0$ the fixed energy of the downfolding, $\varepsilon_p$ the $p$ level and the bare $d$ level at zero. The Slater–Koster parameters are $V_{pd\sigma}=-1.5$, $V_{pd\pi}=0.7$, $V_{dd\sigma,\pi,\delta}=-0.6,\,0.3,\,-0.1$, with $h=0.45$ and $\Delta=3$. The example momenta are $\mathbf k_1=(0.3\pi,0.1\pi)$ and, on the edge, $\mathbf k_0=(0.7\pi,0.3\pi)$. Tabulated weights at $\mathbf k_1$ and $\mathbf k_1+\mathbf Q$ are $|c_A+c_B|^2/2$ and $|c_A-c_B|^2/2$, where $\psi(\mathbf R)=e^{i\mathbf k\cdot\mathbf R}c_{A\text{ or }B}$.

## Spin-orbit coupling keeps the glide

Add $\lambda\mathbf L\cdot\mathbf S$ on each iron, with $\hbar=1$ and $\mathbf S=\boldsymbol\sigma^s/2$, where $\boldsymbol\sigma^s$ are the Pauli matrices of spin. Spin-orbit coupling on the pnictogen is left out. A reflection is inversion times a rotation by $\pi$ about its normal $\mathbf n$, and inversion does not act on spin, so the spin factor is $-i\mathbf n\cdot\boldsymbol\sigma^s$. The glides carry $-i\sigma^s_z$. They still commute, now with $G_xG_y=(-i\sigma^s_z)^2T_{(1,1)}=-T_{(1,1)}$.

Under the reflection the axial vector $\mathbf L$ keeps $L_z$ and reverses $L_x,L_y$, so $L_z$ connects equal $\eta$ and $L_\pm=L_x\pm iL_y$ connect opposite $\eta$. In $\mathbf L\cdot\mathbf S$ the spin-diagonal part is $\pm L_z/2$ and the up–down element is $L_-/2$, so each spin flip comes with a parity flip. A glide that ignores spin therefore fails to commute with $H$. Its commutator doubles each spin-flip element, the largest of which involves $z^2$. On $z^2$ one has $L^2=6$ and $L_z=0$, so $\langle L_x^2\rangle=\langle L_y^2\rangle=3$, and $L_x$ takes $z^2$ to $yz$ with modulus $\sqrt3$. For $\lambda=0.05$ eV, roughly the size for an iron $3d$ shell, this gives $2\times\lambda\sqrt3/2=0.0866$ eV, the computed value. The glide with spin commutes.

Its eigenstates with $G_x=-ie^{-i\tilde k_x}$ are
$$\psi_{\alpha\uparrow}=\eta_\alpha^{s}e^{i\tilde{\mathbf k}\cdot\mathbf R}u_\alpha,\qquad \psi_{\alpha\downarrow}=(-\eta_\alpha)^{s}e^{i\tilde{\mathbf k}\cdot\mathbf R}v_\alpha .$$
For spin up the factor per step is $-i\eta_\alpha$. For spin down it is $+i\eta_\alpha=-i(-\eta_\alpha)$, which requires $-\eta_\alpha$ in place of $\eta_\alpha$. Because $(-\eta)^s e^{i\tilde{\mathbf k}\cdot\mathbf R}=\eta^se^{i(\tilde{\mathbf k}+\mathbf Q)\cdot\mathbf R}$, the down component feels $H_5(\tilde{\mathbf k}+\mathbf Q)$. The spin-flip term links $\alpha\uparrow$ to $\beta\downarrow$ with $\eta_\alpha=-\eta_\beta$, whose site factors agree, so
$$H_s(\tilde{\mathbf k})=\begin{pmatrix}H_5(\tilde{\mathbf k})+\frac\lambda2L_z&\frac\lambda2L_-\\ \frac\lambda2L_+&H_5(\tilde{\mathbf k}+\mathbf Q)-\frac\lambda2L_z\end{pmatrix},$$
and the $20\times20$ matrix is $H_s(\mathbf k)\oplus H_s(\mathbf k+\mathbf Q)$. The one-iron zone survives with a spin-dependent shift. Adding $\lambda\mathbf L\cdot\mathbf S$ to $H_5(\tilde{\mathbf k})$ at one $\tilde{\mathbf k}$ for both spins describes a different Hamiltonian, because in the original orbitals its spin-flip elements acquire $(\eta_\alpha\eta_\beta)^s=(-1)^s$.

Inversion through a bond centre, $P=\{-1|(1,0)\}$, sends $(\tfrac12,\tfrac12,h)$ to $(\tfrac12,-\tfrac12,-h)$ and is a symmetry, with $P^2=1$. The product rule gives $G_xP=\{-\sigma_z|(2,0)\}$ and $PG_xP=\{\sigma_z|(-1,0)\}$. The spin factor stays $-i\sigma^s_z$ while $G_x^{-1}$ carries $+i\sigma^s_z$, so $PG_xP^{-1}=-G_x^{-1}$. Time reversal $\Theta=i\sigma^s_yK$, with $K$ complex conjugation, commutes with $G_x$. For $G_x\psi=g\psi$ with $|g|=1$,
$$G_xP\Theta\psi=-PG_x^{-1}\Theta\psi=-P\Theta\,(g^{-1}\psi)=-g\,P\Theta\psi ,$$
because $\Theta$ conjugates $g^{-1}$ into $g$. The operation $P\Theta$ keeps $\mathbf k$ and reverses $g$, so it maps one block onto the other. The two blocks have the same spectrum, and one $10\times10$ matrix holds all distinct energies. On the edge, $M$ no longer exchanges the blocks. Its spin factor reverses $\sigma^s_z$, which matches the factor in $G_y^{-1}$, so $MG_xM^{-1}=G_y^{-1}$ still holds. But $G_xG_y=-T_{(1,1)}$ now gives $G_y^{-1}=-T_{(-1,-1)}G_x$, and on the edge $T_{(-1,-1)}=e^{i(k_x+k_y)}=-1$, so $MG_xM^{-1}=G_x$. The mirror commutes with the glide and maps each block onto itself: it flips the spin and carries $u_n(\mathbf k)\uparrow$ to $u_n(\mathbf k+\mathbf Q)\downarrow$ up to a phase. With $M^2=-1$ the two combinations have $M=\pm i$, and the mirror does not require them to be degenerate.

For a nondegenerate band $n$ of $H_5$ the first-order diagonal terms vanish. Without spin, $(PK\psi)_\alpha(\mathbf R)=\psi^*_\alpha((1,0)-\mathbf R)=\eta_\alpha^se^{i\tilde{\mathbf k}\cdot\mathbf R}\,e^{-i\tilde k_x}\eta_\alpha u^*_\alpha$, so $\eta u^*$ equals $u$ up to a phase. Since $\eta L_z\eta=L_z$ and $L_z^*=-L_z$ for real orbitals, $\langle L_z\rangle=u^TL_zu^*=(u^\dagger L_z^*u)^*=-\langle L_z\rangle=0$. The $2\times2$ problem has equal diagonals and off-diagonal element $\tfrac\lambda2\langle u_n(\mathbf k)|L_-|u_n(\mathbf k+\mathbf Q)\rangle$, so to first order in $\lambda$
$$\Delta_n^{so}=\lambda\,|\langle u_n(\mathbf k)|L_-|u_n(\mathbf k+\mathbf Q)\rangle| .$$
The check tests this slope against diagonalization at very small $\lambda$. At $\mathbf k_0$ the second band has matrix element $0.8550$, so $\Delta_2^{so}=0.05\times0.8550=0.0428$ eV. Full diagonalization gives levels $-0.1315$ and $-0.0825$ eV, each twofold, split by $0.0490$ eV $=1.80\times10^{-3}$ hartree, which is 15% above the first-order value. For the five bands the first-order values are $0.0108$, $0.0428$, $0.0179$, $0.0058$, $0.0199$ eV and the full ones $0.0139$, $0.0490$, $0.0214$, $0.0042$, $0.0179$ eV, deviations of 10 to 29% of the first-order values. The scale of a second-order term is $\lambda^2$ over a band gap, here $0.0025/0.251=0.010$ eV for the lowest two bands, and the differences lie below it.

At two kinds of edge point symmetry keeps every level fourfold. Conjugating $P$ gives $MPM^{-1}=\{-1|(0,-1)\}=T_{(-1,-1)}P$, and on the edge $T_{(-1,-1)}=e^{i(k_x+k_y)}=-1$. At $X=(\tfrac\pi2,\tfrac\pi2)$ and $M_0=(\pi,0)$ the momentum $-\mathbf k$ differs from $\mathbf k$ by a reciprocal vector, $\mathbf Q$ and $(2\pi,0)$, so $P$ and $\Theta$ act within one momentum. Choose $P\psi=p\psi$ with $p=\pm1$. The Kramers partner $\Theta\psi$ is orthogonal to $\psi$ because $\Theta^2=-1$, and has the same $p$ because $p$ is real and $\Theta$ commutes with $P$. The states $M\psi$ and $\Theta M\psi$ have parity $-p$ because $MP=-PM$. The four are orthogonal and degenerate. The computed multiplicities with spin-orbit coupling are five quartets at $X$ and at $M_0$, and ten doublets at $\mathbf k_0$, where $P$ alone changes $\mathbf k$. Elsewhere on the edge a single pair can still meet at an isolated point. Since $MP=-PM$ and $\Theta$ is antiunitary, $P\Theta$ keeps the eigenvalue of $M$, so the two doublets of a pair carry $M=+i$ and $M=-i$ and may cross without a gap. In this model the fourth pair does so near $(0.69\pi,0.31\pi)$ and the fifth near $(0.62\pi,0.38\pi)$.

## A gate breaks the glide

A potential linear in $z$ vanishes on the iron plane and shifts the pnictogen levels to $\varepsilon_p+\zeta\delta$. Screening and deformation of the orbitals are left out. The value $\delta=0.1$ eV used below is illustrative. With $a\approx2.7$ Å it means a field of about $0.8$ V/nm inside the layer, near the breakdown field of SiO$_2$, and a metallic layer screens an applied field, so an ordinary gate gives a smaller $\delta$ and proportionally smaller splittings. The weight of each pnictogen becomes $1/(\Delta-\zeta\delta)=1/\Delta+\zeta\delta/\Delta^2+\dots$, so the hoppings change by $\delta\,w_{\alpha\beta}(\mathbf R,\mathbf d)$ at first order, where $w$ is the same path sum with weight $\zeta/\Delta^2$. A glide step reverses $\zeta$, which adds a sign: $w(\mathbf R,\mathbf d)=(-1)^{s}(\eta_\alpha\eta_\beta)^{s}w^A(\mathbf d)$. Now the terms of equal parity are staggered. An example is the on-site $z^2$–$xy$ element, zero without a gate and $-0.0119$ eV on A, $+0.0119$ eV on B for $\delta=0.1$ eV. No choice of site signs $\pm1$ removes it together with the even–odd staggering while the uniform even–even terms stay uniform, since those terms force $z^2$ and $xy$ to share one sign. Acting with $w$ on a state of label $\mathbf k+\mathbf Q$, the algebra of $H_5$ repeats with the extra factor $(-1)^se^{i\mathbf Q\cdot\mathbf R}=1$, and the result has label $\mathbf k$ with matrix
$$W(\mathbf k)_{\alpha\beta}=\sum_{\mathbf d}w^A_{\alpha\beta}(\mathbf d)\,\eta_\beta^{s(\mathbf d)}e^{i(\mathbf k+\mathbf Q)\cdot\mathbf d}.$$
The first-order term is purely off-block, so without spin-orbit coupling an edge pair splits by
$$\Delta_n^{g}=2\delta\,|\langle u_n(\mathbf k)|W|u_n(\mathbf k+\mathbf Q)\rangle| .$$
For the top band at $\mathbf k_0$ the slope is $1.1283$, giving $0.1\times1.1283=0.11283$ eV against $0.11278$ eV $=4.145\times10^{-3}$ hartree in full. The others are $0.0023$, $0.0073$, $0.0040$ and $0.0057$ eV, the last against $0.0059$ eV in full. The first-order formula works better here than for spin-orbit coupling, for a reason of symmetry. The gate preserves $M$, so the two branches are labelled by $M=\pm1$. The glide turns $H(\delta)$ into $H(-\delta)$ and anticommutes with $M$ on the edge, since $MG_xM^{-1}=G_y^{-1}=T_{(-1,-1)}G_x=-G_x$. Hence $E_+(-\delta)=E_-(\delta)$, the difference is odd in $\delta$, and its first correction is of order $\delta^3$.

The gate also removes $P$. With gate and spin-orbit coupling together the twenty levels at $\mathbf k_0$ are all single, and $X$ keeps the ten Kramers doublets that $\Theta$ demands.

Two degeneracy patterns of the model exceed what symmetry requires, and both come from its simplicity. Both occur without spin-orbit coupling. At $X$ the lowest level is then eightfold with spin, with or without the gate. There the direct hopping sum is proportional to $\cos\tfrac\pi2=0$ along both axes, so $H_{10}$ is a positive sum of two terms $V_j^\dagger V_j$ with $V_j$ of size $3\times10$. Its rank is at most six for any $\delta$, which leaves four orbital states at zero energy, the lowest level as long as $|\delta|<\Delta$ keeps both weights positive. At $M_0$ the gate splits one orbital pair and leaves four. The gated layer keeps a fourfold axis and mirrors, $C_{4v}$, about the upper pnictogen. Its twofold rotation moves each iron by $(1,\pm1)$, a phase $-1$ at $M_0$, so the six even-orbital states are odd under it and form three symmetry-protected doublets. The four $xz,yz$ states are even under it and have zero trace under the fourfold rotation and the mirrors, so each one-dimensional representation occurs once. The $p$ states even under the twofold rotation are the two $p_z$, which couple to two of these four. The other two see no pnictogen, their energies do not depend on $\delta$, and they remain the pair they were.

## Stacked layers

When identical layers are stacked directly above each other with period $c$, the glide remains a symmetry but $G_xT_{(0,0,c)}G_x^{-1}=T_{(0,0,-c)}$, so it maps $k_z$ to $-k_z$ and labels states of fixed $k_z$ only where the two are equivalent, at $k_z=0$ and $\pi/c$. With $c=2$ and each pnictogen coupled to the irons of the adjacent layer at $\gamma=0.2$ times the Slater–Koster strength, the upper off-diagonal $5\times5$ block of $U^TH_{10}U$ at $\mathbf k_1$ has Frobenius norm zero at $k_zc=0$ and $\pi$, and $0.85$ eV at $k_zc=\pi/2$. In this stacking a five-orbital matrix at general $k_z$ neglects that block. With this arbitrary $\gamma$ the neglect moves the levels at $\mathbf k_1$, $k_zc=\pi/2$ by up to $0.25$ eV, and for a real crystal the error has to be judged from its own interlayer hopping.

## Calculated quantities

```
h = 0.45 a, c = 2.0 a, gamma = 0.2; Vpd sigma, pi = -1.5, 0.7 eV
Vdd sigma, pi, delta = -0.6, 0.3, -0.1 eV; E0-eps_p = 3.0 eV
lambda = 0.05 eV, gate delta = 0.1 eV; 1 hartree = 27.2114 eV
orbitals ['xz', 'yz', 'xy', 'x2-y2', 'z2'] eta [-1, -1, 1, 1, 1]
d=(1, 0) x2-y2-yz hopping from A, B: 0.3207 -0.3207 eV
d=(1, 1) xz-z2 hopping from A, B: -0.1034 0.1034 eV
d=(1, 0) xy-xy hopping from A, B: -0.0890 -0.0890 eV
max|[Tx,H]| = 0.6414 eV; spin-blind glide with SOC = 0.0866 eV; glide with gate = 0.0592 eV
torus 6x6 vs blocks, max error: no SOC 9.8e-15 eV, SOC 1.2e-14 eV
k1=(0.3pi,0.1pi)/a  H5(k1)   eV: -1.4106 0.2604 0.7639 2.3934 2.6331
k1                  H5(k1+Q) eV: 0.6247 0.7898 0.9763 1.7475 1.9365
k1                  H10(k1)  eV: -1.4106 0.2604 0.6247 0.7639 0.7898 0.9763 1.7475 1.9365 2.3934 2.6331
third H5(k1) band, weights at k1  : 0.0000 0.0000 0.7789 0.0003 0.0020 sum 0.7812
third H5(k1) band, weights at k1+Q: 0.1847 0.0341 0.0000 0.0000 0.0000 sum 0.2188
k0=(0.7pi,0.3pi)/a  H5(k0)   eV: -0.3576 -0.1066 0.3647 1.7787 1.9781
k0                  H5(k0+Q) eV: -0.3576 -0.1066 0.3647 1.7787 1.9781
|<u|L-|uQ>| (hbar)            : 0.2158 0.8550 0.3580 0.1168 0.3980
SOC splitting first order   eV: 0.01079 0.04275 0.01790 0.00584 0.01990
SOC splitting full          eV: 0.01394 0.04900 0.02136 0.00424 0.01793
SOC levels at k0 (each x2)  eV: -0.3702 -0.3563 -0.1315 -0.0825 0.3583 0.3796 1.7683 1.7725 1.9792 1.9971
2|<u|W|uQ>| (dimensionless)   : 0.02277 0.07281 0.04001 0.05680 1.12829
gate splitting first order  eV: 0.00228 0.00728 0.00400 0.00568 0.11283
gate splitting full         eV: 0.00228 0.00728 0.00400 0.00588 0.11278
largest SOC splitting 0.04900 eV = 1.801e-03 hartree
largest gate splitting 0.11278 eV = 4.145e-03 hartree
gate-induced on-site z2-xy on A, B: -0.01192 0.01192 eV
SOC levels at X (every 4th) eV: -0.0640 0.0310 0.0669 2.0270 2.2459
SOC levels at M0 (every 4th) eV: -0.7429 -0.4120 0.7990 0.9936 1.7893
degeneracies with spin, k0 bare: 44444
degeneracies with spin, k0 SOC: 2222222222
degeneracies with spin, k0 gate: 2222222222
degeneracies with spin, k0 both: 11111111111111111111
degeneracies with spin, X bare: 8444
degeneracies with spin, X SOC: 44444
degeneracies with spin, X gate: 8222222
degeneracies with spin, X both: 2222222222
degeneracies with spin, M0 bare: 44444
degeneracies with spin, M0 SOC: 44444
degeneracies with spin, M0 gate: 422444
degeneracies with spin, M0 both: 2222222222
stacked, off-block norm at kz*c = 0, pi/2, pi (eV): 0.00000 0.84538 0.00000
```
